# Three-body unitarity and the optical theorem with breakup

## 1. Premises and conventions

I take three distinguishable nonrelativistic particles in their centre-of-mass frame, with $\hbar=1$ and $H=H_0+V_1+V_2+V_3$, where $H_0$ is the kinetic energy. The index $c=1,2,3$ labels the pairs, and channel sums run over these three values. Each $V_c$ is Hermitian and short-ranged. It binds finitely many states, of energies $e_{cn}<0$, which together with the pair's scattering states form a complete set. I write $H_c=H_0+V_c$ and let the index 0, with $V_0=0$, label breakup.

A channel state $\phi_{cn\mathbf q}$ is bound state $n$ of pair $c$ times a plane wave of the third particle, with momentum $\mathbf q$ and reduced mass $\mu_c$. It is an eigenstate of $H_c$ with energy $e_{cn}+q^2/2\mu_c$, and $P_c$ projects onto the span of these states. Free states $|\mathbf{pq}\rangle$ have pair momentum $\mathbf p$ and energy $E_{pq}$. Plane waves are normalised to delta functions of momentum. The entrance state $\phi_a$ has pair $a$ bound, momentum $\mathbf k$ and energy $E>0$, which is not an eigenvalue of $H$. "On shell" means at energy $E$.

The resolvents $G=(z-H)^{-1}$ and $G_c=(z-H_c)^{-1}$ are taken at $z=E+i\varepsilon$, and an arrow denotes $\varepsilon\to0^+$. Then

$$G_c-G_c^\dagger=-2\pi i\,\Delta_c,\qquad \Delta_c=\frac{\varepsilon/\pi}{(E-H_c)^2+\varepsilon^2}\to\delta(E-H_c).\tag{1}$$

I define the pair operators $t_c=V_c+V_cG_cV_c$. The resolvent identity $G_c=G_0+G_cV_cG_0$ gives

$$t_cG_0=V_cG_c,\qquad t_c=(1+t_cG_0)V_c.\tag{2}$$

My last premise is regularity. Apart from the simple bound-state poles of the $t_c$, the amplitudes below have limits that are continuous in the momenta and decay fast enough for their integrals to converge.

## 2. The AGS equations

I define the Alt–Grassberger–Sandhas (AGS) operators, for $b=0,1,2,3$, by

$$G=\delta_{ba}G_a+G_bU_{ba}G_a.\tag{3}$$

In the resolvent identity $G=G_b+G_b\sum_{c\ne b}V_cG$, I use (3) with index $b$ on the left, and with index $c$ in the term containing $V_c$. Multiplying by $G_b^{-1}$ from the left and $G_a^{-1}$ from the right gives, with $\bar\delta_{ba}=1-\delta_{ba}$,

$$U_{ba}=\bar\delta_{ba}(G_a^{-1}+V_a)+\sum_{c\ne b}V_cG_cU_{ca}.$$

Since $G_a^{-1}+V_a=G_0^{-1}$, equation (2) turns this into the AGS equations,

$$U_{ba}=\bar\delta_{ba}G_0^{-1}+\sum_{c\ne b}M_c,\qquad M_c=t_cX_c,\qquad X_c=G_0U_{ca}.\tag{4}$$

The $M_c$ are the Faddeev components for entrance channel $a$.

To identify the amplitudes, I introduce the scattering state $\Psi=i\varepsilon G\phi_a$. Because $i\varepsilon G_a\phi_a=\phi_a$, equation (3) gives $\Psi=\delta_{ca}\phi_a+G_cU_{ca}\phi_a$. With (2), (4) and $G_0^{-1}\phi_a=(i\varepsilon+V_a)\phi_a$, I obtain

$$M_c\phi_a=V_c(\Psi-\delta_{ca}\phi_a),\qquad U_{ba}\phi_a=(H-H_b)\Psi+i\varepsilon\bar\delta_{ba}\phi_a.\tag{5}$$

The last term vanishes in the limit. An on-shell element of $U_{ba}$ is therefore the transition amplitude $T=\langle\phi_f|H-H_b|\Psi\rangle$ to a final state $\phi_f$ of channel $b$. For short-range forces, the transition-rate formula of scattering theory assigns it the rate $2\pi|T|^2\delta(E_f-E)$.

## 3. Off-shell two-body unitarity

The definition of $t_c$ and (1) give $t_c-t_c^\dagger=-2\pi i\,V_c\Delta_cV_c$. I expand $\Delta_c$ in the eigenstates of $H_c$.

The channel states contribute $P_c\delta(E-H_c)$. The continuum states with incoming-wave boundary conditions have the bras $\langle\mathbf{pq}|(1+t_cG_0)$, evaluated at $z=E_{pq}+i0$. By (2), such a bra times $V_c$ is $\langle\mathbf{pq}|t_c$, and the delta function sets $E_{pq}=E$. Hence

$$t_c-t_c^\dagger\to-2\pi i\left[V_cP_c\delta(E-H_c)V_c+t_c^\dagger\delta(E-H_0)t_c\right].\tag{6}$$

I have placed no energy condition on the states to either side, so I may apply (6) to the off-shell vectors $X_c\phi_a$.

## 4. An identity at finite ε

Multiplying (4) by $G_0$ gives $X_b=\bar\delta_{ba}+G_0\sum_{c\ne b}M_c$. I multiply this from the left by $M_b^\dagger=X_b^\dagger t_b^\dagger$ and sum over the pairs $b$. The first term on the right becomes $\sum_{b\ne a}M_b^\dagger$, which is $U_{aa}^\dagger$ by (4). Thus

$$U_{aa}^\dagger=\sum_cX_c^\dagger t_c^\dagger X_c-\sum_b\sum_{c\ne b}M_b^\dagger G_0M_c.$$

Taking the adjoint and exchanging the names $b$ and $c$ in the double sum gives

$$U_{aa}=\sum_cX_c^\dagger t_cX_c-\sum_b\sum_{c\ne b}M_b^\dagger G_0^\dagger M_c.$$

I subtract and use (1):

$$U_{aa}-U_{aa}^\dagger=\sum_cX_c^\dagger(t_c-t_c^\dagger)X_c-2\pi i\sum_b\sum_{c\ne b}M_b^\dagger\Delta_0M_c.\tag{7}$$

## 5. The limit between on-shell states

I place (7) between two on-shell states $\phi_a'$ and $\phi_a$ of channel $a$ and insert (6). Three kinds of term arise.

**Bound-pair terms.** The first part of (6) produces the amplitudes $\langle\phi_{cn\mathbf q}|V_cG_0U_{ca}|\phi_a\rangle$ with $\phi_{cn\mathbf q}$ on shell. Its Schrödinger equation gives

$$\langle\phi_{cn\mathbf q}|V_cG_0=\langle\phi_{cn\mathbf q}|(E-H_0)G_0=\langle\phi_{cn\mathbf q}|(1-i\varepsilon G_0).$$

On the momentum support of this state, $H_0\ge q^2/2\mu_c=E-e_{cn}>E$. There $G_0$ is bounded by $1/|e_{cn}|$, so $\varepsilon G_0\to0$. These terms become $-2\pi i\sum_cU_{ca}^\dagger P_c\delta(E-H_c)U_{ca}$.

**Diagonal continuum terms.** Since $t_cX_c=M_c$, the second part of (6) gives $-2\pi i\sum_cM_c^\dagger\delta(E-H_0)M_c$.

**Cross terms.** Before replacing $\Delta_0$ by $\delta(E-H_0)$ in the double sum, I must check the poles of $M_c\phi_a$. They lie at $q_c^2/2\mu_c=E-e_{cn}$, where $\mathbf q_c$ is the momentum of the particle outside pair $c$. This is a finite distance from the breakup shell $E_{pq}=E$, so $\Delta_0$ is of order $\varepsilon$ there. For $b\ne c$ the momenta $\mathbf q_b$ and $\mathbf q_c$ are independent integration variables, and the modulus of each simple pole integrates to order $|\ln\varepsilon|$. The poles thus contribute at most order $\varepsilon\ln^2\varepsilon$, which tends to zero, and the replacement holds.

The diagonal and cross terms together fill out the product

$$-2\pi i\Big(\sum_bM_b\Big)^\dagger\delta(E-H_0)\Big(\sum_cM_c\Big).$$

By (4), $\sum_cM_c=U_{0a}-G_0^{-1}$. The vector $G_0^{-1}\phi_a$ has the momentum support of $\phi_a$, where $H_0>E$, so it vanishes on the breakup shell. So does its limit $V_a\phi_a$. With (5), the on-shell breakup amplitude is

$$T_0=\langle\mathbf{pq}|U_{0a}|\phi_a\rangle=m_1+m_2+m_3,\qquad m_c=\langle\mathbf{pq}|M_c|\phi_a\rangle=\langle\mathbf{pq}|V_c|\Psi\rangle.\tag{8}$$

Collecting the terms, I obtain three-body unitarity between on-shell states:

$$\begin{aligned}\langle\phi_a'|U_{aa}-U_{aa}^\dagger|\phi_a\rangle=-2\pi i\,\langle\phi_a'|\Big[&\sum_cU_{ca}^\dagger P_c\delta(E-H_c)U_{ca}\\&+U_{0a}^\dagger\delta(E-H_0)U_{0a}\Big]|\phi_a\rangle.\end{aligned}\tag{9}$$

## 6. The optical theorem

I set $\phi_a'=\phi_a$, so that the left side of (9) is $2i$ times the imaginary part of the forward elastic amplitude. The incident flux is $k/[(2\pi)^3\mu_a]$. I divide the transition rates by it, writing $T_{cn}=\langle\phi_{cn\mathbf q}|U_{ca}|\phi_a\rangle$ and $k_{cn}^2=2\mu_c(E-e_{cn})$. The radial integral over the energy delta function supplies $\mu_ck_{cn}$, and

$$\sigma_{cn}=(2\pi)^4\frac{\mu_a\mu_ck_{cn}}{k}\int d\Omega\,|T_{cn}|^2,$$

$$\sigma_{\rm br}=(2\pi)^4\frac{\mu_a}{k}\int d^3p\,d^3q\,\delta(E-E_{pq})\,|m_1+m_2+m_3|^2.$$

The expectation value of the bracket in (9) is therefore $k/[(2\pi)^4\mu_a]$ times the sum of all these cross sections. In my normalisation the coefficient of the outgoing elastic wave $e^{ikr}/r$ is $f=-(2\pi)^2\mu_aT$, with $T$ the elastic amplitude. Equation (9) becomes

$$\boxed{\frac{4\pi}{k}\operatorname{Im}f(0)=\sigma_{\rm el}+\sigma_{\rm exc}+\sigma_{\rm re}+\sigma_{\rm br}.}\tag{10}$$

Here $\sigma_{\rm el}$ belongs to the entrance state, $\sigma_{\rm exc}$ sums the other bound states of pair $a$, and the rearrangement cross section $\sigma_{\rm re}$ sums all states with $c\ne a$. In $\sigma_{\rm br}$ the Faddeev components add before squaring; their interference is the double sum in (7).

## 7. Illustration: electron and hydrogen in the s-wave model

### The model

I use atomic units and a fixed proton. Electron 1 is incident with spin up and electron 2 is bound with spin down. The forces are spin-independent, so spin distinguishes the electrons, and rearrangement is exchange.

The Temkin–Poet model keeps both electrons in s waves, with $V_1=-1/r_1$, $V_2=-1/r_2$ and $V_3=1/\max(r_1,r_2)$. These tails violate my short-range premise, so I assume a rank-one version of it. All numbers below belong to this version.

Let $u=2re^{-r}$ be the radial ground state and $g=u/r$, so that $\langle g|u\rangle=1$. I replace each potential by $\Pi^\dagger V_c\Pi$, where $\Pi=|u\rangle\langle g|$ acts on each coordinate that the potential contains. Since $\langle u|r^{-1}|u\rangle=1$, each attraction becomes $-|g\rangle\langle g|$. The repulsion becomes

$$V_3=J|gg\rangle\langle gg|,\qquad J=2\int_0^\infty dr\,\frac{u(r)^2}{r}\int_0^rds\,u(s)^2=\frac58.$$

As $V_3$ is non-negative, $P_3=0$. The poles of the other two components lie in the independent electron momenta $p_2$ and $p_1$, so the proof of (9) carries over, with $a=2$.

### One electron

The free waves $s_p=\sqrt{2/\pi}\,\sin pr$ of $h_0=-\tfrac12\,d^2/dr^2$ give

$$\tilde g(p)=\langle s_p|g\rangle=\sqrt{\frac2\pi}\,\frac{2p}{1+p^2}.$$

At energy $q^2/2$ with $\operatorname{Im}q>0$, the Lippmann–Schwinger equation for $h=h_0-|g\rangle\langle g|$ has the solution $t=-|g\rangle\langle g|/D(q)$, where

$$D(q)=1+\int_0^\infty\frac{2\,\tilde g(p)^2\,dp}{q^2-p^2}=1-\frac{4}{(1-iq)^2}.$$

The single zero in the upper half-plane, $q=i$, is the state $u$ at energy $-1/2$. Hence $\sigma_{\rm exc}=0$, and breakup opens at an incident energy of 13.6 eV.

The scattering states $\psi_p^\pm$ of $h$ have the overlaps $\langle g|\psi_p^+\rangle=\langle\psi_p^-|g\rangle=\beta(p)=\tilde g(p)/D(p)$. I also need

$$\rho(p)=|\beta(p)|^2=\frac{8p^2}{\pi(1+p^2)(9+p^2)},$$

$$\gamma(q)=\langle g|(q^2/2-h)^{-1}|g\rangle=\frac{D(q)-1}{D(q)}=\frac{4}{(1+iq)(3-iq)}.$$

### Two electrons

I put $K^2=2E=k^2-1$ and $G_s=(E+i0-h_1-h_2)^{-1}$, where $h_j$ is $h$ for electron $j$. Then $\Psi=\psi_k^+u+G_sV_3\Psi$. Projecting on $\langle gg|$ and solving gives

$$V_3\Psi=\tau\beta(k)|gg\rangle,\qquad\tau=\frac{J}{1-J\Gamma},\qquad\Gamma=\langle gg|G_s|gg\rangle.$$

Expanding electron 2 in the eigenstates of $h$ yields

$$\Gamma=\gamma(k)+\int_0^\infty dp\,\rho(p)\,\gamma\Big(\sqrt{K^2-p^2+i0}\Big).$$

I evaluate this on the ray $p=xe^{-i\pi/4}$, $x>0$. The rotation is allowed because $K^2-p^2$ stays in the upper half-plane, the poles of $\rho$ lie on the imaginary axis, and the integrand decays as $p^{-4}$.

Under $h_1+h_2$ alone, electron 1 scatters and electron 2 stays in $u$. The two-potential formula then gives the radial amplitudes

$$T_{\rm el}=-\tilde g(k)\beta(k)+\tau\beta(k)^2,\qquad T_{\rm re}=\tau\beta(k)^2,\qquad T_0=\tau\beta(k)\beta(p_1)\beta(p_2).$$

The s-wave part of a normalised plane wave is $s_kY_{00}/r$ times $1/(\sqrt{4\pi}\,k)$. Using this factor in Section 6, with $p_1=K\cos\theta$ and $p_2=K\sin\theta$ on the breakup shell, I find

$$f=-\frac{\pi T_{\rm el}}{k^2},\qquad\sigma_{\rm el,re}=\frac{4\pi^3}{k^4}|T_{\rm el,re}|^2,\qquad\sigma_{\rm br}=\frac{4\pi^3}{k^3}\int_0^{\pi/2}d\theta\,|T_0|^2.$$

### Numbers

I take an incident energy of 30 eV, so $k$ = 1.485 and $K$ = 1.098. The ray integral gives $\operatorname{Re}\Gamma$ = 0.4376 and $\operatorname{Im}\Gamma$ = -0.6871, whence $\operatorname{Im}f$ = 0.1393. With $a_0$ the Bohr radius, the cross sections are:

| Quantity | Value in $a_0^2$ |
|---|---|
| Elastic, $\sigma_{\rm el}$ | 0.81043 |
| Exchange, $\sigma_{\rm re}$ | 0.34205 |
| Breakup, $\sigma_{\rm br}$ | 0.02636 |
| Sum of the three | 1.17883 |
| $4\pi\operatorname{Im}f/k$ | 1.17883 |

The last two rows agree, as (10) requires. The forward amplitude came from the complex ray, and the breakup term from a separate integral over real momenta on the shell.

Finally I resolve the coherent sum. By (8), $m_3=\tau\beta(k)\tilde g(p_1)\tilde g(p_2)$ and $m_1+m_2=T_0-m_3$. In the breakup integral, $|m_3|^2$ contributes 0.98279 $a_0^2$ and $|m_1+m_2|^2$ contributes 1.32096 $a_0^2$. The interference term $2\operatorname{Re}[m_3^*(m_1+m_2)]$ is destructive and contributes -2.27739 $a_0^2$. These three add to the 0.02636 $a_0^2$ by which $4\pi\operatorname{Im}f/k$ exceeds elastic scattering plus exchange.